# Critical Cu6Sn5 thickness for Cu3Sn growth in the Gösele–Tu model

## Result

Copper reacts with solid tin through two flat compound layers in the order Cu / Cu₃Sn / Cu₆Sn₅ / Sn. Index 1 denotes Cu₃Sn and index 2 denotes Cu₆Sn₅. Layer \(i\) has thickness \(x_i\), diffusivity \(D_i\), equilibrium copper concentration drop \(\Delta C_i\) and effective reaction constant \(\kappa_i\). While tin remains, a vanishingly thin but continuous Cu₃Sn layer grows only if

\[
x_2>x_c=D_2\left(\frac{\Delta C_2}{\kappa_1\Delta C_1}-\frac{1}{\kappa_2}\right).
\tag{1}
\]

The threshold is positive only if \(\kappa_2\Delta C_2>\kappa_1\Delta C_1\). The reaction constants alone do not fix it: the diffusivity of Cu₆Sn₅ and both concentration drops enter as well.

## Flux through one layer

Let \(J_i\) be the copper flux relative to the tin atoms, positive from Cu towards Sn. Any counter-diffusion of tin is absorbed in the effective \(D_i\). Each compound has a narrow composition range, so few atoms are needed to change its concentration profile. We therefore take the flux as uniform across the layer at each instant, which is the quasi-steady approximation.

Let \(C_L,C_R\) be the actual copper concentrations at the left and right edges of a layer, and \(C_L^{eq},C_R^{eq}\) their equilibrium values. With linear interface kinetics, the same flux passes three stages:

\[
J=\kappa_L(C_L^{eq}-C_L)=\frac{D}{x}(C_L-C_R)=\kappa_R(C_R-C_R^{eq}).
\tag{2}
\]

Solve each equality for its concentration difference and add. The unknown \(C_L\) and \(C_R\) cancel:

\[
J\left(\frac1{\kappa_L}+\frac{x}{D}+\frac1{\kappa_R}\right)=C_L^{eq}-C_R^{eq}=\Delta C .
\tag{3}
\]

Define \(1/\kappa=1/\kappa_L+1/\kappa_R\), and for each layer

\[
L_i=\frac{D_i}{\kappa_i},\qquad G_i=D_i\Delta C_i,\qquad j_i=\kappa_i\Delta C_i=\frac{G_i}{L_i}.
\]

Multiplying numerator and denominator of \(J_i=\Delta C_i/(1/\kappa_i+x_i/D_i)\) by \(D_i\) gives

\[
J_i=\frac{G_i}{x_i+L_i}.
\tag{4}
\]

For \(x_i\ll L_i\) the interfaces limit the flux, which tends to the finite value \(j_i\). For \(x_i\gg L_i\) diffusion limits it, and \(J_i\approx G_i/x_i\).

## From fluxes to growth rates

Let \(r_1=3\) and \(r_2=6/5\) be the numbers of copper atoms per tin atom, and \(\Omega_i\) the volume of compound per tin atom. The compounds differ in volume, so the tin atoms in the layers may move in the laboratory. Let their velocities be \(u_1,u_2\), and let \(v_0,v_1,v_2\) be the velocities of the interfaces Cu/Cu₃Sn, Cu₃Sn/Cu₆Sn₅ and Cu₆Sn₅/Sn.

Let \(N\) be the number of tin atoms per area and time that pass from Cu₆Sn₅ into Cu₃Sn. Tin conservation at the middle interface requires

\[
N=\frac{v_1-u_1}{\Omega_1}=\frac{v_1-u_2}{\Omega_2}.
\tag{5}
\]

The copper flux relative to this moving interface is \(J_1-r_1N\) on the left and \(J_2-r_2N\) on the right. No copper accumulates there, so the two are equal:

\[
N=\frac{J_1-J_2}{r_1-r_2}.
\tag{6}
\]

At the outer interface, let \(M=(v_2-u_2)/\Omega_2\) be the rate at which tin enters Cu₆Sn₅. The tin is taken to dissolve no copper, so \(J_2-r_2M=0\) and \(M=J_2/r_2\). No tin crosses the Cu/Cu₃Sn interface, hence \(v_0=u_1\). The thickness rates are

\[
\dot x_1=v_1-v_0=v_1-u_1=\Omega_1N,
\]
\[
\dot x_2=v_2-v_1=(v_2-u_2)-(v_1-u_2)=\Omega_2(M-N).
\]

Inserting \(M\) and \(N\), and collecting the terms in \(J_2\), we find

\[
\dot x_1=\frac{\Omega_1}{r_1-r_2}(J_1-J_2),\qquad
\dot x_2=\frac{\Omega_2}{r_1-r_2}\left(\frac{r_1}{r_2}J_2-J_1\right).
\tag{7}
\]

Cu₃Sn grows if \(J_1/J_2>1\), and Cu₆Sn₅ grows if \(J_1/J_2<r_1/r_2=5/2\). Both grow between these bounds. The volumes affect the speeds but not the signs.

## The threshold

For a very thin Cu₃Sn layer, (4) gives \(J_1\to j_1\). Its growth condition is therefore

\[
j_1>\frac{G_2}{x_2+L_2}
\quad\Longleftrightarrow\quad
x_2>\frac{G_2}{j_1}-L_2 .
\tag{8}
\]

Substituting \(G_2=D_2\Delta C_2\), \(j_1=\kappa_1\Delta C_1\) and \(L_2=D_2/\kappa_2\) yields (1). With \(\rho=j_2/j_1\) and \(G_2=L_2j_2\), the same result is

\[
x_c=L_2(\rho-1).
\tag{9}
\]

Thin Cu₆Sn₅ carries copper away faster than the Cu₃Sn reactions can supply it, so the Cu₃Sn seed is consumed. As Cu₆Sn₅ thickens, its demand falls until the limited supply \(j_1\) suffices.

Three limits show what each resistance does.

- If \(\kappa_1\to\infty\), the first term in (1) vanishes and \(x_c\to-D_2/\kappa_2\). A purely diffusion-limited Cu₃Sn layer has no threshold, because its flux diverges as its thickness vanishes.
- If \(\kappa_2\to\infty\), then \(x_c\to D_2\Delta C_2/(\kappa_1\Delta C_1)\), the threshold for fully diffusion-limited Cu₆Sn₅.
- If \(D_2\to\infty\) at fixed \(\rho>1\), then \(x_c\to\infty\). Cu₆Sn₅ stays interface-limited and its flux never falls to \(j_1\) while tin remains.

At the threshold, diffusion supplies the fraction \(x_c/(x_c+L_2)=1-1/\rho\) of the resistance of Cu₆Sn₅. Calling this layer mainly diffusion-limited at that point thus requires \(\rho>2\).

### A seed of finite thickness

For \(x_1>0\), the condition \(J_1>J_2\) becomes

\[
x_2+L_2>s(x_1+L_1),\qquad s=\frac{G_2}{G_1}.
\]

Since \(sL_1=G_2/j_1=x_c+L_2\), this is

\[
x_2>x_c+s x_1.
\tag{10}
\]

A thicker seed has a smaller flux and needs thicker Cu₆Sn₅. On the boundary line \(J_1=J_2\), (7) gives \(\dot x_1=0\) and \(\dot x_2=\Omega_2J_2/r_2>0\). The quantity \(x_2-x_c-sx_1\) is then increasing, so the line can be crossed only into the growth region. Once growth has begun, it does not stop while tin lasts. A shrinking seed close to the line may still recover, because Cu₆Sn₅ thickens meanwhile.

## Incubation, and what happens when tin runs out

Before Cu₃Sn can grow, Cu₆Sn₅ grows alone. Copper then enters it directly, and all of that copper converts tin at the outer interface. We assume for now that \(\kappa_2\) and \(\Delta C_2\) have the same values as in contact with Cu₃Sn. Then \(\dot x_2=\Omega_2J_2/r_2\), or

\[
(x_2+L_2)\,dx_2=\frac{\Omega_2G_2}{r_2}\,dt .
\]

Integrating from zero thickness to \(x_c\), and using \(x_c+L_2=\rho L_2\), gives

\[
\frac{L_2^2(\rho^2-1)}2=\frac{\Omega_2G_2}{r_2}t_c .
\]

Because \(G_2=L_2j_2\), the incubation time is

\[
t_c=\frac{r_2L_2(\rho^2-1)}{2\Omega_2j_2}.
\tag{11}
\]

Reaching \(x_c\) consumes \(x_c/\Omega_2\) tin atoms per area. With \(\Omega_{Sn}\) the atomic volume of tin, this requires a film of thickness

\[
h_c=x_c\,\frac{\Omega_{Sn}}{\Omega_2}.
\tag{12}
\]

In a thinner film the tin is used up first. Then Cu₆Sn₅ has no sink on its far side and \(J_2=0\). By (7), Cu₃Sn now grows at any Cu₆Sn₅ thickness:

\[
\dot x_1=\frac{\Omega_1}{r_1-r_2}\frac{j_1}{1+x_1/L_1}.
\]

A film of initial thickness \(h\) ends as Cu₃Sn of thickness \(x_f=h\Omega_1/\Omega_{Sn}\), provided copper suffices and the slow dissolution of tin in the copper, which the model neglects, is ignored. Separating variables and integrating from \(0\) to \(x_f\), the conversion takes

\[
t_f=\frac{r_1-r_2}{\Omega_1j_1}\left(x_f+\frac{x_f^2}{2L_1}\right).
\tag{13}
\]

## Late growth

With ample tin both layers eventually satisfy \(x_i\gg L_i\), so \(J_i\approx G_i/x_i\). Let \(q=x_2/x_1\), which gives \(J_2/J_1=G_2/(G_1q)\). For parabolic growth at constant \(q\), \(\dot x_2/\dot x_1=q\). Dividing the two rates in (7), we require

\[
q\,\Omega_1\left(1-\frac{G_2}{G_1q}\right)=\Omega_2\left(\frac{r_1}{r_2}\frac{G_2}{G_1q}-1\right).
\]

Multiplication by \(G_1q\) leads to

\[
\Omega_1G_1q^2+(\Omega_2G_1-\Omega_1G_2)q-\frac{r_1}{r_2}\Omega_2G_2=0.
\tag{14}
\]

The product of the roots is negative, so there is one positive root. There the two brackets of the preceding equation have the same sign. Both being negative would require \(J_1/J_2<1\) and \(J_1/J_2>r_1/r_2\) together, which is impossible. Both layers therefore grow: the block on Cu₃Sn belongs to the early stage.

## Worked example at 423 K

The round parameters below are model inputs, chosen to give micrometre growth over days.

- Volumes: \(\Omega_1=0.058\), \(\Omega_2=0.039\), \(\Omega_{Sn}=0.027\ \mathrm{nm^3}\).
- Diffusion: \(D_1=250\), \(D_2=500\ \mathrm{nm^2/s}\), with \(\Delta C_1=\Delta C_2=0.3\ \mathrm{nm^{-3}}\).
- Reaction: \(\kappa_1=1\), \(\kappa_2=10\ \mathrm{nm/s}\).

Hence \(L_1=250\) nm, \(L_2=50\) nm, \(j_1=0.30\) and \(j_2=3.0\ \mathrm{nm^{-2}s^{-1}}\), so \(\rho=10\). From (9) and (11),

\[
x_c=50(10-1)=450\ \mathrm{nm}=0.45\ \mathrm{\mu m},
\]
\[
t_c=\frac{1.2\times50\times99}{2\times0.039\times3.0}\approx2.54\times10^4\ \mathrm{s}\approx7.1\ \mathrm{h}.
\]

Diffusion supplies 90 % of the Cu₆Sn₅ resistance at threshold. Integrating (7) for a 2 nm seed shows the two outcomes: beside 300 nm of Cu₆Sn₅ it vanishes after about 500 s, whereas beside 600 nm it reaches 23 nm in 10 000 s.

With ample tin, and starting without compounds, Cu₃Sn and Cu₆Sn₅ measure about 0.40 and 1.65 μm after 100 h, and 1.8 and 5.2 μm after 1000 h. Cu₃Sn passes its own changeover thickness \(L_1\) at about 58 h. Equation (14) gives a late ratio \(q=2.61\). The ratio at 1000 h is still higher, about 2.95, and interface resistance is not yet negligible then.

**Thin tin film.** Equation (12) gives \(h_c=450\times0.027/0.039\approx312\) nm. A 200 nm film is therefore exhausted when Cu₆Sn₅ is only 289 nm thick, after 3.2 h. Cu₃Sn then consumes that layer and reaches \(200\times0.058/0.027\approx430\) nm after a further 23 h, in accordance with (13).

**Thick initial layer.** If Cu₆Sn₅ is already thicker than \(x_c\), there is no incubation in this model. Growing Cu₃Sn always consumes Cu₆Sn₅ at their common interface, while the reaction with tin renews it on the other side. The Cu₆Sn₅ layer shrinks on balance at first if \(j_1/J_2>r_1/r_2\), that is, if

\[
x_2+L_2>\frac{r_1}{r_2}(x_c+L_2).
\tag{15}
\]

Here the limit is \(2.5\times500-50=1200\) nm. A layer starting at 2000 nm shrinks to 1971 nm in 8.7 h, while Cu₃Sn reaches 154 nm. Thereafter Cu₆Sn₅ grows.

## Neglected effects and real joints

**Stored atoms.** Solving the diffusion equation in the growing Cu₆Sn₅ layer, without the quasi-steady approximation, changes \(t_c\) by −0.15 % relative to (11) if the exact 6:5 composition lies midway in the compound's range. Placing it at either end of the range changes the sign or size of this correction, but it stays below 1 %. This is small because \(\Delta C_2\) is about 1 % of the mean copper concentration, \(30.8\ \mathrm{nm^{-3}}\).

**Direct contact with copper.** This affects the incubation time much more. Take rough formation energies of −0.08 and −0.07 eV per atom for Cu₃Sn and Cu₆Sn₅, and neglect entropy. The reaction 9Cu + Cu₆Sn₅ → 5Cu₃Sn releases \(20\times0.08-11\times0.07=0.83\) eV. Relative to pure copper, the copper chemical potential is thus \(-0.83/9\) eV at Cu₃Sn/Cu₆Sn₅ equilibrium and \(-11\times0.07/6\approx-0.128\) eV at the tin side. The drop across Cu₆Sn₅ is 0.036 eV with Cu₃Sn present, but 0.128 eV when copper touches Cu₆Sn₅ directly. If the flux scales with this drop, \(t_c\) falls by a factor of about 3.6, to about 2.0 h. The smaller drop is a difference between nearly equal numbers, so this factor is only rough: changing one formation energy by 0.005 eV per atom moves the drop to between 0.02 and 0.05 eV, and the factor to between 2.7 and 5.7. The threshold for a continuous seed layer is unchanged, since that seed restores the smaller drop. These energies also show that the linear law (2) is not assured. At 423 K the drop across Cu₃Sn, 0.092 eV, is 2.5 times the thermal energy, and the drop under direct contact is 3.5 times. For a thin seed the whole drop falls on the interfaces. The threshold keeps the form (8) if \(j_1\) is read as the actual limiting flux of a thin seed, but \(j_1\) need not equal \(\kappa_1\Delta C_1\) with a constant measured on thicker layers.

**Stress and current.** A stress of 100 MPa acting on one copper atomic volume, \(0.0118\ \mathrm{nm^3}\), contributes 7.4 meV, or 20 % of the 0.036 eV drop. If all of it changed the driving force across Cu₆Sn₅, then \(x_c+L_2=G_2/j_1\) would shift by 20 %, moving \(x_c\) by about 100 nm. The same uncertainty in the formation energies makes this anything from about 70 to 180 nm. For \(10^4\ \mathrm{A/cm^2}\), a resistivity of 20 μΩ cm and an effective charge number of 10, the electromigration energy across 450 nm is about 0.25 % of the same drop.

**Nucleation and dissolved copper.** With an assumed interface energy of \(0.3\ \mathrm{J/m^2}\), the critical nucleus radius is about 1.3 nm, small compared with \(x_c\). The barrier is not small, however: for a free spherical nucleus it would be about 13 eV, some 370 times the thermal energy at 423 K. Seeds must therefore form at favourable interface sites or with a much lower effective interface energy. The model does not describe this step and assumes that seeds are available. Nor does (1) apply to a small island of Cu₃Sn surrounded by direct Cu/Cu₆Sn₅ contact. Suppose the concentration drop scales with the larger potential drop and the two interface constants are equal. The copper-side edge of Cu₆Sn₅ then lies at least about \(1.8\,\Delta C_2\) above the tin-side value, whereas equilibrium with Cu₃Sn needs only \(\Delta C_2\). An island narrower than about \(x_2\) is then fed from the supersaturated Cu₆Sn₅ around it and can grow well below \(x_c\). Only the middle of a patch several times wider than \(x_2\) follows (1). Thus \(x_c\) and \(t_c\) refer to a continuous layer, not to the first appearance of Cu₃Sn. Saturating 20 μm of tin with 0.01 at% copper takes about 0.5 % of the copper held in Cu₆Sn₅ at threshold.

**Temperature.** Suppose the activation energies are 0.6 eV for \(D_2\) and \(\kappa_2\), and 0.9 eV for \(\kappa_1\), with the concentration drops held fixed. At 373 K, \(x_c\) is then about 1.5 μm and \(t_c\) about 24 days. At 333 K they are about 4.6 μm and six years. The threshold rises on cooling because \(\kappa_1\) is assumed to fall faster than \(D_2\); other activation energies could weaken or reverse this trend.

**Comparison with a solder joint.** The temperature is typical of accelerated ageing, and micrometre layers after days are of the right order. The separate reaction constants are much less certain than the overall growth rate, so 0.45 μm is an illustration and not a material constant. Reflow commonly leaves Cu₆Sn₅ roughly a micrometre thick, which would already exceed this example's threshold. That layer is usually scalloped rather than flat. If its thickness varies by ±50 % and each column acts independently, Cu₃Sn first grows beneath the crests at a mean thickness of 300 nm, while the valleys pass the threshold only at a mean of 900 nm. Grain coarsening that halves \(D_2\) at fixed reaction constants halves \(x_c\) to 225 nm. Using (1) as a design limit therefore requires constants measured for the joint's own microstructure and temperature, and a tin supply that has not run out. The numerical output gives the remaining values.

## Computed values

```
temperature 423 K; Cu per Sn r1 3.0, r2 1.2
volume per Sn: Cu3Sn 0.058, Cu6Sn5 0.039, Sn 0.027 nm^3
volume per Cu in copper 0.0118 nm^3
D1 250, D2 500 nm^2/s
dC1 0.3, dC2 0.3 nm^-3; mean Cu in Cu6Sn5 30.77 nm^-3
k1 1.0, k2 10.0 nm/s; each interface 2.0, 20.0
L1 250, L2 50 nm
G1 75, G2 150 nm^-1 s^-1
j1 0.30, j2 3.00 nm^-2 s^-1; rho 10.0
critical Cu6Sn5 thickness x_c 450.0 nm = 0.450 um
diffusion share of resistance at x_c 0.900
seed-line slope s 2.00; threshold, 50 nm seed 550.0 nm
initial Cu6Sn5 shrinkage above 1200.0 nm
incubation time 25385 s = 7.05 h
critical Sn film 311.5 nm
2 nm seed at x2 = 300 nm vanishes after 497 s
2 nm seed at x2 = 600 nm is 22.9 nm after 10000 s
at 30 h: Cu3Sn 121, Cu6Sn5 913, Sn used 689 nm
at 100 h: Cu3Sn 400, Cu6Sn5 1649, Sn used 1328 nm
at 300 h: Cu3Sn 863, Cu6Sn5 2860, Sn used 2382 nm
at 1000 h: Cu3Sn 1775, Cu6Sn5 5243, Sn used 4456 nm
Cu3Sn reaches L1 at 57.7 h
late ratio Cu6Sn5/Cu3Sn 2.614
reflowed Cu6Sn5 start 2000, minimum 1971 nm
minimum at 8.68 h, Cu3Sn 154 nm
Sn film 200 nm: Cu6Sn5 288.9 nm at 3.20 h
then all Cu3Sn, 429.6 nm, after further 22.95 h
moving-boundary incubation 7.041 h, change -0.15 %
rough formation energies: Cu3Sn 0.08, Cu6Sn5 0.07 eV/atom
energy gain per 5 Cu3Sn 0.83 eV
Cu potential drop in Cu6Sn5: 0.0361 eV with Cu3Sn
without Cu3Sn 0.1283 eV, factor 3.55
incubation if flux rises by that factor 1.98 h
stress 100 MPa: 7.36 meV per Cu, 20 % of drop
interface energy 0.3 J/m^2: nucleus radius 1.31 nm
current 10000 A/cm^2, resistivity 20 uohm cm, charge 10
electromigration energy 0.090 meV, 0.25 % of drop
scallops +-50 %: mean at first growth 300 nm
mean thickness when valleys pass 900 nm
Cu solubility 0.01 at% in 20 um Sn: 0.53 % of Cu in layer
x_c if coarser grains halve D2 225 nm
assumed activation energies: D2 0.6, k1 0.9, k2 0.6 eV
at 373 K: x_c 1457 nm, incubation 587 h = 24.5 days
at 333 K: x_c 4574 nm, incubation 52084 h = 2170.2 days
```
